Why hydrogen gas can reduce ruthenium dioxide but not silica

**Q:** I have a ruthenium-capped mirror for extreme-ultraviolet light, kept in low-pressure hydrogen at room temperature. Its surface carries some ruthenium dioxide and some silica. What decides whether the hydrogen can take the oxygen away?

**A:** First ask which partner holds oxygen at the lower free energy. Let g be the standard free energy of formation per molecule or formula unit: the free-energy change when a substance is made from its elements, each in its standard state. The elements Ru, Si, H2 and O2 then have g = 0. Among oxides, a more negative g per oxygen atom means that oxygen is held more strongly. Gases have a standard pressure p° = 1 bar = 750 Torr, and water is taken as vapour.

At 298 K, rough values are g(RuO2) = −2.6 eV, g(H2O) = −2.4 eV and g(SiO2) = −8.9 eV. They are inputs here, not calculated results. Each dioxide holds two oxygen atoms, so the fair comparison is per oxygen atom:

RuO2: −2.6/2 = −1.30 eV
H2O: −2.40 eV
SiO2: −8.9/2 = −4.45 eV

Oxygen lowers its free energy by moving from ruthenium to hydrogen. It would have to raise it to move from silicon to hydrogen.

**Q:** How does that become a reaction free energy?

**A:** Write M for Ru or Si. The two formation reactions are

H2 + ½O2 → H2O, with change g(H2O)
M + O2 → MO2, with change g(MO2)

Take the first twice and subtract the second. The O2 cancels, leaving

MO2 + 2H2 → M + 2H2O
ΔG° = 2g(H2O) − g(MO2)

The minus sign appears because the oxide is taken apart. The numbers are

RuO2: ΔG° = 2(−2.4) − (−2.6) = −2.2 eV
SiO2: ΔG° = 2(−2.4) − (−8.9) = +4.1 eV

These refer to one formula unit of oxide, with hydrogen and water vapour each at 1 bar.

**Q:** My chamber is nowhere near 1 bar. Does the sign survive?

**A:** That needs the free energy at your pressures. Let nᵢ be the number of units of substance i, and N the total number of gas molecules. At fixed temperature T and total pressure P, an ideal gas has partial pressures pᵢ = nᵢP/N. With k the Boltzmann constant, the chemical potentials are

μᵢ = gᵢ + kT ln(pᵢ/p°) for a gas
μᵢ = gᵢ for a pure solid

and G = Σ nᵢμᵢ. Let the reaction advance by ξ, so that dnᵢ/dξ = νᵢ, positive for products and negative for reactants. The product rule gives

dG/dξ = Σ νᵢμᵢ + Σ nᵢ dμᵢ/dξ

The second sum has contributions from the gases alone. Since ln pᵢ = ln nᵢ − ln N + ln P, and dN/dξ = ν is the sum of νᵢ over the gases,

Σ nᵢ dμᵢ/dξ = kT Σ nᵢ(νᵢ/nᵢ − ν/N) = kT(ν − ν) = 0

The mixing terms therefore cancel, and

ΔG = dG/dξ = ΔG° + kT Σ νᵢ ln(pᵢ/p°)

where the last sum is over gases. For our reaction, ν = +2 for water and −2 for hydrogen:

ΔG = ΔG° + 2kT ln[p(H2O)/p(H2)]

The standard pressure has cancelled because two gas molecules replace two others. Lowering both pressures by the same factor changes nothing; their ratio matters.

Take 0.02 Torr of hydrogen and 10⁻⁷ Torr of water as model values. The ratio is 5 × 10⁻⁶, and kT = 0.02569 eV. The pressure term is

2(0.02569 eV) ln(5 × 10⁻⁶) = −0.63 eV

so that

RuO2: ΔG = −2.20 − 0.63 = −2.83 eV
SiO2: ΔG = +4.10 − 0.63 = +3.47 eV

Dry hydrogen helps both reductions, but here it does not overturn either sign.

**Q:** Could I make the gas dry enough to reduce silica?

**A:** Find the ratio R* at which ΔG vanishes:

0 = ΔG° + 2kT ln R*
ln R* = −ΔG°/(2kT)
R* = exp[−ΔG°/(2kT)]

Reduction is downhill when p(H2O)/p(H2) is below R*. For the two oxides,

RuO2: R* = exp(2.20/0.05138) = 3.9 × 10¹⁸
SiO2: R* = exp(−4.10/0.05138) = 2.2 × 10⁻³⁵

The exponential magnifies uncertainty in the inputs. An error of 0.15 eV in ΔG° changes R* by a factor of about 20, so even the power of ten is uncertain by about one.

Over silica, 0.02 Torr of hydrogen would permit a water pressure of about 4.5 × 10⁻³⁷ Torr. By the ideal-gas law, a chamber of 1 m³ would then hold pV/(kT) = 1.4 × 10⁻¹⁴ water molecules on average. No practical drying reaches that condition.

The same ratio describes a closed vessel. If pure hydrogen at 0.02 Torr meets excess RuO2 and the reaction is free to proceed, it stops when p(H2O)/p(H2) = R*. The fraction of hydrogen left is 1/(1 + R*), about 3 × 10⁻¹⁹. With silica, the fraction converted to water is R*/(1 + R*), about 2 × 10⁻³⁵. If there is too little RuO2 to use up the hydrogen, the oxide disappears before the ratio reaches R*.

**Q:** But I pump continuously. Suppose every water molecule is removed as soon as it forms. Won't silica eventually be reduced?

**A:** In an open system a very small loss is possible, but equilibrium limits its speed. We need the rate at which gas molecules strike a surface. Let n now be the number density, m the molecular mass and v the velocity component towards the surface. The Maxwell distribution gives the flux

J = n√[m/(2πkT)] ∫₀^∞ v exp[−mv²/(2kT)] dv

Set w = mv²/2, so that v dv = dw/m. The integral becomes (1/m)∫₀^∞ exp(−w/kT) dw = kT/m. Therefore

J = n√[kT/(2πm)] = p/√(2πmkT)

where the last step uses n = p/(kT).

At equilibrium, the surface emits water as fast as it captures it, and it cannot capture more than arrives. The emission rate is thus at most J evaluated at the equilibrium water pressure. Assume that pumping away the water leaves the state of the surface and the hydrogen pressure as they were, and that emission does not depend on the water already in the gas. The same upper bound then holds while you pump.

For 10 oxygen atoms per nm², removing one monolayer from bulk silica at room temperature by this route takes at least about 5 × 10³⁰ s, a figure as uncertain as R* itself. This is a lower bound on the time, not an estimate of it. It applies to the reaction that leaves silicon and releases water; reactions with other products have their own equilibria.

**Q:** Then my ruthenium dioxide ought to vanish at once, since its reaction is downhill by almost 3 eV.

**A:** That does not follow. ΔG compares the two ends of the reaction. The speed depends on what lies between them.

Consider a simple model in which a hydrogen molecule removes one oxygen atom if its kinetic energy normal to the surface exceeds a barrier Eₐ. The flux of such molecules is the same integral with a different lower limit:

(1/m) ∫ exp(−w/kT) dw, from Eₐ to ∞, = (kT/m) exp(−Eₐ/kT)

so the reaction rate per area is

r = J exp(−Eₐ/kT)

With σ oxygen atoms per area and a constant rate, the time to remove one monolayer is

t = σ/r = (σ/J) exp(Eₐ/kT)

There is no ΔG in this expression. At 0.02 Torr, J = 2.87 × 10⁵ nm⁻² s⁻¹. With σ = 10 nm⁻², each oxygen site is struck about 2.87 × 10⁴ times per second. For Eₐ = 0.5 eV,

t = exp(0.5/0.02569)/(2.87 × 10⁴ s⁻¹) ≈ 9.9 × 10³ s

or 2.7 hours. At the same pressure and temperature, 0.8 eV gives 37 years and 1.0 eV gives about 89,000 years. A barrier of 0.71 eV gives one year. All these cases have the same ΔG = −2.83 eV.

These barriers are chosen to show the effect; they are not measured values for RuO2. Nor is the model a lifetime prediction. It leaves out hydrogen that first adsorbs and dissociates, reaction at defects, and the possibility that newly formed metal speeds up later reduction. Such routes can have a lower effective barrier. In the other direction, a molecule with enough energy may fail to react because it strikes in the wrong place or orientation.

**Q:** Hydrogen is light. Could tunnelling remove the kinetic obstacle?

**A:** It can weaken it. For a parabolic barrier with energy quantum ℏω, let u = ℏω/(kT), and let x be the energy measured from the barrier top in units of kT. The transmission probability is 1/[1 + exp(−2πx/u)]. Averaging it over thermal energies, relative to classical passage, gives

κ = ∫ exp(−x)/[1 + exp(−2πx/u)] dx = (u/2)/sin(u/2)

with x running from −∞ to ∞. The integral converges for u < 2π. With the rough value ℏω = 0.12 eV, u = 0.12/0.02569 = 4.67 and κ = 3.2. Applied to the 0.8 eV case, this shortens 37 years to about 11 years. Tunnelling matters here, but in this estimate it does not turn years into hours. The factor depends strongly on the rough value of ℏω. A smooth symmetric (Eckart) barrier of height 0.8 eV gives κ ≈ 3.0 at 0.12 eV, about 9 at 0.16 eV and about 50 at 0.20 eV, where the time falls to about nine months. At lower temperature, as u approaches 2π, the parabolic estimate fails and the real barrier shape is needed.

**Q:** My light source also creates hydrogen atoms. Does the verdict on silica still hold?

**A:** No. It was a verdict on molecular hydrogen. A free hydrogen atom has a formation free energy of roughly +2.1 eV and brings that energy to the reaction:

SiO2 + 4H → Si + 2H2O
ΔG° = 2(−2.4) − (−8.9) − 4(2.1) = −4.3 eV

Now four gas particles become two, so p° no longer cancels:

ΔG = ΔG° + 2kT ln[p(H2O)/p°] − 4kT ln[p(H)/p°]

For a model atom pressure of 10⁻⁶ Torr and the same water pressure, ΔG = −3.37 eV. Setting ΔG = 0 gives the threshold

ln[p(H)/p°] = {ΔG° + 2kT ln[p(H2O)/p°]}/(4kT)

or p(H) = 5.8 × 10⁻²¹ Torr. This threshold belongs to the route that leaves silicon. Atoms also turn silicon into silane: with g(SiH4) ≈ +0.6 eV and 10⁻¹² Torr of silane, Si + 4H → SiH4 is downhill by about 6.6 eV at the model atom pressure, and SiO2 + 8H → SiH4 + 2H2O becomes downhill already near 10⁻²⁷ Torr of atoms.

This does not contradict the result for H2. For ½H2 → H at equilibrium,

0 = g(H) + kT ln[p(H)/p°] − ½kT ln[p(H2)/p°]
p(H) = p°√[p(H2)/p°] exp[−g(H)/(kT)]

At 0.02 Torr of H2 this is only 1.2 × 10⁻³⁵ Torr, far below both thresholds. Something else, such as light, a plasma or a hot filament, must supply the extra free energy. Even then, a negative ΔG permits the reduction without saying how fast it goes; atoms may recombine before they react.

**Q:** Could molecular hydrogen attack silica by making something other than silicon?

**A:** Two gaseous products are worth checking, with the rough inputs g(SiH4) = +0.6 eV and g(SiO) = −1.3 eV:

SiO2 + 4H2 → SiH4 + 2H2O, ΔG° = +4.7 eV
SiO2 + H2 → SiO + H2O, ΔG° = +5.2 eV

With 10⁻¹² Torr of the silicon-bearing gas and the earlier hydrogen and water pressures, ΔG is +3.73 eV and +4.01 eV. Both routes are uphill at these pressures. A lower product pressure makes ΔG smaller, so these two values belong to the stated gas composition. If the products are pumped away, each route has its own limit on the rate; the time bound found earlier for the route to silicon does not cover them. The same flux argument, with the product pressures at equilibrium and their fluxes in the ratio the reaction requires, gives at least about 10²⁴ s per monolayer for the silane route and about 10³⁷ s for the SiO route. At room temperature the silane route therefore has the shortest bound, millions of times shorter than the one for silicon, though still immense.

**Q:** How much of this carries over to a real mirror, with thin films and some heating?

**A:** A hydrogen pressure of a few hundredths of a Torr is in the rough range used around such mirrors. The water and atom pressures are model choices and vary with the equipment. The assumption most seriously broken is that all the hydrogen is molecular. Exposure creates atoms and ions, and in our example replacing H2 by atoms moves ΔG for silica from +3.47 to −3.37 eV.

Bulk, room-temperature energies also need corrections. For heating, dΔG°/dT = −ΔS°. With a rough reaction entropy of 1 meV/K, going from 298 to 400 K lowers ΔG° by 0.10 eV. A rough heat-capacity change of −0.2 meV/K alters this by only 3 meV. At 400 K the pressure term becomes −0.627 × 400/298 = −0.84 eV.

A rough surface-energy change of 2 J/m² is 12.5 eV/nm². A formula unit takes up about 0.032 nm³ in RuO2 and 0.045 nm³ in silica, so in a film 1 nm thick it accounts for 0.032 or 0.045 nm² of surface. The change then amounts to 0.40 eV per RuO2 unit or 0.56 eV per SiO2 unit. Silicon that dissolves in or alloys with ruthenium may gain roughly 1 eV. Glassy silica is less stable than the crystal by roughly 0.1 eV, and rounding of the inputs allows another 0.15 eV. Give every correction the sign that favours silica reduction:

ΔG ≈ 4.10 − 0.10 − 0.84 − 0.56 − 1.0 − 0.1 − 0.15 ≈ +1.3 eV

Reduction by H2 is still uphill at these pressures. The time bound for the route to silicon in a pumped chamber is much more sensitive, because ΔG° enters it through an exponential: with the same allowances at 400 K it falls from its room-temperature value of about 10²³ years to about 200 years, and a further 0.2 eV of alloying gain would cut it to about 12 years. It therefore gives no firm lifetime for a thin, heated film. For RuO2 at room temperature, give the surface and rounding terms the unfavourable sign:

ΔG ≈ −2.83 + 0.40 + 0.15 = −2.28 eV

It is still downhill. These are rough allowances, not rigorous bounds, but the margins exceed them.

**Q:** What if the ruthenium carries less than a monolayer of oxygen, rather than a film of RuO2?

**A:** Then g(RuO2) is the wrong input. Let g(O) be the free-energy change when one more oxygen atom is adsorbed from ½O2 at standard pressure, at the actual coverage. This can differ from the average over all the adsorbed atoms when they repel or attract one another. Removing it by H2 + O(adsorbed) → H2O has

ΔG = g(H2O) + kT ln[p(H2O)/p(H2)] − g(O)

For our gas the first two terms are −2.40 − 0.31 = −2.71 eV. Removal is downhill if g(O) lies above −2.71 eV, and uphill if the oxygen is bound more strongly. Bulk RuO2, at −1.30 eV per oxygen atom, lies well above this line; bulk silica, at −4.45 eV, lies well below it. Adsorbed oxygen must be placed on the same scale using its own value.

**Q:** If I expose an oxidised ruthenium surface to hydrogen and see no change, what may I conclude?

**A:** If the oxide is bulk-like RuO2, the gas is close to the composition used here and nothing puts the oxygen back, you may conclude that reduction was too slow to detect during the exposure. The last condition matters because oxidation of ruthenium by O2 is also downhill, so even a trace of O2 could hide a slow reduction. You may not conclude that the oxide is stable against hydrogen. Raising the temperature is a useful test: in the impact model the rate varies mainly as exp(−Eₐ/kT), so a kinetic obstacle weakens quickly. For silica in purely molecular hydrogen, the lack of change is what the free energies require under the conditions examined. If silica does lose oxygen during exposure, look for hydrogen atoms, ions or another source of free energy before blaming H2. The numerical output lists the values used in these comparisons.

Computed values

```
Temperature: 298.15 K; kT: 0.02569 eV
Standard pressure: 750.06 Torr
Rough formation free energy H2O: -2.4 eV
Rough formation free energy RuO2: -2.6 eV
Rough formation free energy SiO2: -8.9 eV
Rough formation free energy H: 2.1 eV
Rough formation free energy SiH4: 0.6 eV
Rough formation free energy SiO: -1.3 eV
Per O atom, RuO2: -1.30 eV
Per O atom, H2O: -2.40 eV
Per O atom, SiO2: -4.45 eV
Model partial pressure H2: 2.0e-02 Torr
Model partial pressure H2O: 1.0e-07 Torr
Model partial pressure H: 1.0e-06 Torr
Model partial pressure SiH4: 1.0e-12 Torr
Model partial pressure SiO: 1.0e-12 Torr
RuO2 + 2 H2: standard -2.20 eV; actual -2.83 eV
SiO2 + 2 H2: standard 4.10 eV; actual 3.47 eV
SiO2 + 4 H: standard -4.30 eV; actual -3.37 eV
SiO2 + 4 H2 to SiH4: standard 4.70 eV; actual 3.73 eV
SiO2 + H2 to SiO gas: standard 5.20 eV; actual 4.01 eV
Operating H2O/H2 ratio: 5.0e-06
Threshold H2O/H2 ratio, RuO2: 3.9e+18
Threshold H2O/H2 ratio, SiO2: 2.2e-35
Silica equilibrium water pressure: 4.5e-37 Torr
Mean water molecules in 1 m3: 1.4e-14
H2 impingement: 2.87e+05 nm^-2 s^-1
Model oxygen-site density: 10 nm^-2
Barrier 0.5 eV: monolayer time 9.87e+03 s = 3.13e-04 years
Barrier 0.8 eV: monolayer time 1.16e+09 s = 3.69e+01 years
Barrier 1.0 eV: monolayer time 2.79e+12 s = 8.86e+04 years
Barrier for one-year monolayer time: 0.71 eV
Silica minimum monolayer time when pumped: 4.7e+30 s
H-atom threshold pressure for silica: 5.8e-21 Torr
H-atom pressure from thermal H2: 1.2e-35 Torr
Rough reaction entropy: 1.0 meV/K
Heating to 400 K shifts DG0: -0.10 eV
Rough heat-capacity change: -0.2 meV/K
Heat-capacity correction at that temperature: 3.1 meV
Rough surface-energy change: 2.0 J/m2; film: 1.0 nm
Surface allowance, RuO2: 0.40 eV; SiO2: 0.56 eV
Rough alloy allowance: 1.0 eV; glass: 0.1 eV
Input-rounding allowance: 0.15 eV
Silica DG after all adverse allowances: 1.34 eV
RuO2 DG after adverse allowances: -2.28 eV
Rough barrier quantum: 0.12 eV
Tunnelling rate enhancement: 3.2 times
```
